# Nuclear-field dephasing of an electron spin in a gallium arsenide dot: a numerical check

```python
# Result under test: an electron spin coupled to N unpolarized spin-3/2 nuclei
# in a large applied field loses its run-averaged coherence as exp(-(t/T2)^2),
#   T2 = (hbar/A) * sqrt(6 N / (I (I+1))) = sqrt(2) hbar / sigma.
# A: sum of all hyperfine couplings a_k (H = E0 Sz + sum a_k S.I_k),
# I: nuclear spin, N = (sum a_k)^2 / sum a_k^2: effective number of nuclei,
# sigma: rms random splitting, E0: electron Zeeman splitting.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

hbar, kB, e = sc.hbar, sc.k, sc.e
muB = sc.physical_constants["Bohr magneton"][0]
micro_eV = 1e-6 * e

# Inputs: rough typical values for a GaAs dot; g_abs is the bulk GaAs value,
# and a 10 nm well would have a smaller one
spin = 1.5
N = 1.0e6
A = 90 * micro_eV
g_abs = 0.44
B0 = 0.5                  # T
temperature = 0.1         # K
lattice_nm = 0.565
width_nm = 10.0
nuclear_freq_per_T = 10e6 # Hz/T, rough mean for Ga and As
species_spread = 0.10     # rough relative spread of couplings
dipolar_time = 100e-6     # s, rough nuclear dipolar time

def dephasing_time(number, coupling=A):
    return hbar / coupling * np.sqrt(6 * number / (spin * (spin + 1)))

m = np.arange(-spin, spin + 1)
m2_mean = np.mean(m**2)
assert abs(m2_mean - spin * (spin + 1) / 3) < 1e-12
sigma = A * np.sqrt(m2_mean / N)
T2 = dephasing_time(N)
E0 = g_abs * muB * B0

def log_factor(theta):
    # log of the average of exp(i m theta) over the four m states
    return np.log(np.cos(theta)) + np.log(np.cos(theta / 2))

for angle in (0.1, 0.7, 1.2):
    direct = np.mean(np.exp(1j * m * angle))
    assert abs(direct - np.exp(log_factor(angle))) < 1e-12

# 1/e time solved from the exact product for equal couplings
solved = {}
for number in (1e2, 1e4, 1e6):
    root = brentq(lambda x: number * log_factor(x) + 1, 1e-8, 1.5,
                  xtol=1e-14)
    solved[number] = root * hbar * number / A
    assert abs(solved[number] / dephasing_time(number) - 1) < 1 / number

# Smooth envelope on the actual zinc-blende lattice:
# density = exp(-r^2/L^2)/(pi L^2) * (2/w) cos^2(pi z/w)
site_volume = lattice_nm**3 / 8
L_nm = np.sqrt(3 * N * site_volume / (4 * np.pi * width_nm))
layer_sites = {0: ((0, 0), (.5, .5)), 1: ((.25, .25), (.75, .75)),
               2: ((.5, 0), (0, .5)), 3: ((.75, .25), (.25, .75))}
half = int(4.2 * L_nm / lattice_nm) + 1
cells = np.arange(-half, half + 1)
n_max = int(2 * width_nm / lattice_nm) + 1
sum_w = sum_w2 = log_W = log_W_spread = 0.0
for n in range(-n_max, n_max + 1):
    z = n * lattice_nm / 4
    if abs(z) >= width_nm / 2:
        continue
    profile_z = 2 / width_nm * np.cos(np.pi * z / width_nm)**2
    species = 1 + species_spread * (1 if n % 2 == 0 else -1)
    for sx, sy in layer_sites[n % 4]:
        gx = np.exp(-((cells + sx) * lattice_nm / L_nm)**2)
        gy = np.exp(-((cells + sy) * lattice_nm / L_nm)**2)
        weight = (site_volume * profile_z / (np.pi * L_nm**2)
                  * np.outer(gx, gy))
        sum_w += weight.sum()
        sum_w2 += (weight**2).sum()
        theta = A * weight * T2 / hbar
        log_W += log_factor(theta).sum()
        log_W_spread += log_factor(species * theta).sum()
N_lattice = sum_w**2 / sum_w2
# tolerance: discrete layers at the well edges
assert abs(sum_w - 1) < 2e-3
assert abs(N_lattice / N - 1) < 2e-3
assert abs(log_W + 1) < 2e-3
assert abs(log_W_spread + 1 + species_spread**2) < 2e-3

# Full quantum model: electron and three nuclei, flip-flops included.
# Here energies are in units of sigma and times in units of hbar/sigma.
def spin_matrices(s):
    mz = np.arange(s, -s - 1, -1)
    plus = np.diag(np.sqrt(s * (s + 1) - mz[1:] * (mz[1:] + 1)), 1)
    return (plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(mz)

def embed(operator, position):
    result = np.eye(1)
    for j, dim in enumerate((2, 4, 4, 4)):
        result = np.kron(result, operator if j == position else np.eye(dim))
    return result

S = [embed(op, 0) for op in spin_matrices(0.5)]
S_plus = S[0] + 1j * S[1]
small_a = np.array([0.8, 1.0, 1.2])
small_a = small_a / np.sqrt(m2_mean * np.sum(small_a**2))
H_hyperfine = sum(a * S[c] @ embed(spin_matrices(1.5)[c], k + 1)
                  for k, a in enumerate(small_a) for c in range(3))

def quantum_model(zeeman):
    energy, vec = np.linalg.eigh(zeeman * S[2] + H_hyperfine)
    def evolve(t):
        return (vec * np.exp(-1j * energy * t)) @ vec.conj().T
    def coherence(U):
        return abs(2 * np.trace(S_plus @ U @ S[0] @ U.conj().T)) / 64
    errors = []
    for t in np.linspace(0, 1.5, 16):
        product = np.exp(np.sum(log_factor(small_a * t)))
        errors.append(abs(coherence(evolve(t)) - product))
    U = evolve(np.sqrt(2))
    return max(errors), coherence(U), coherence(U @ (2 * S[0]) @ U)

error_low, _, _ = quantum_model(20.0)
error_high, free_small, echo_small = quantum_model(80.0)
assert error_high < 2e-3
assert error_low > 4 * error_high
assert free_small < 0.5 and echo_small > 0.99

# Transverse nuclear fields: average of the full vector precession
xh, wh = np.polynomial.hermite.hermgauss(50)
xl, wl = np.polynomial.laguerre.laggauss(30)
hz = np.sqrt(2) * sigma * xh[:, None]
h_perp2 = 2 * sigma**2 * xl[None, :]
total = np.sqrt((E0 + hz)**2 + h_perp2)
nz, n_perp2 = (E0 + hz) / total, h_perp2 / total**2
phase = total * T2 / hbar
signal = (n_perp2 / 2 + (1 - n_perp2 / 2) * np.cos(phase)
          + 1j * nz * np.sin(phase))
C_vector = abs(np.sum(wh[:, None] * wl[None, :] * signal)) / np.sqrt(np.pi)
transverse_change = C_vector * np.e - 1
assert abs(transverse_change) < 10 * (sigma / E0)**2

# Thermal nuclear polarization from Boltzmann populations
x = sc.h * nuclear_freq_per_T * B0 / (kB * temperature)
population = np.exp(m * x)
population /= population.sum()
m_mean = population @ m
variance_change = (population @ m**2 - m_mean**2) / m2_mean - 1
assert abs(variance_change) < 1e-3
knight_angle = A / N * T2 / (2 * hbar)
assert knight_angle < 0.01 and T2 / dipolar_time < 0.01

print(f"effective number of nuclei N: {N:.0f}")
print(f"total hyperfine coupling A: {A/micro_eV:.1f} micro-eV")
print(f"coupling per nucleus A/N: {A/N/micro_eV:.2e} micro-eV")
print(f"mean of m^2 for spin 3/2: {m2_mean:.3f}")
print(f"electron |g|: {g_abs:.2f}")
print(f"fully polarized splitting I*A: {spin*A/micro_eV:.1f} micro-eV")
print(f"fully polarized field: {spin*A/(g_abs*muB):.2f} T")
print(f"rms random splitting sigma: {sigma/micro_eV:.4f} micro-eV")
print(f"rms random field per component: {sigma/(g_abs*muB)*1e3:.2f} mT")
print(f"rms angular frequency sigma/hbar: {sigma/hbar:.3e} rad/s")
print(f"time hbar/sigma: {hbar/sigma*1e9:.2f} ns")
print(f"T2* (1/e time), formula: {T2*1e9:.2f} ns = {T2:.3e} s")
for number, value in solved.items():
    print(f"1/e time from exact product, N={number:.0f}: {value*1e9:.4f} ns")
for ratio in (0.5, 1.0, 2.0):
    W = np.exp(N * log_factor(A / N * ratio * T2 / hbar))
    print(f"exact coherence at t = {ratio:.1f} T2*: {W:.4f}")
print(f"lattice constant: {lattice_nm:.3f} nm")
print(f"volume per nucleus: {site_volume:.5f} nm^3")
print(f"well width w: {width_nm:.1f} nm")
print(f"lateral density radius L: {L_nm:.1f} nm")
print(f"lattice sum of v*density: {sum_w:.5f}")
print(f"effective N from lattice sum: {N_lattice:.4e}")
print(f"lattice ln W at T2*: {log_W:.4f}")
print(f"relative species spread (rough): {species_spread:.2f}")
print(f"lattice ln W at T2* with spread: {log_W_spread:.4f}")
print(f"3-nucleus model, max sampled error at E0=20 sigma: {error_low:.2e}")
print(f"3-nucleus model, max sampled error at E0=80 sigma: {error_high:.2e}")
print(f"3-nucleus free coherence at sqrt(2) hbar/sigma: {free_small:.4f}")
print(f"3-nucleus echo at 2 sqrt(2) hbar/sigma: {echo_small:.5f}")
print(f"applied field: {B0:.2f} T")
print(f"electron Zeeman splitting E0: {E0/micro_eV:.2f} micro-eV")
print(f"ratio E0/sigma: {E0/sigma:.0f}")
print(f"relative coherence change, transverse: {transverse_change:.1e}")
print(f"temperature: {temperature:.2f} K")
print(f"nuclear frequency per field (rough): {nuclear_freq_per_T/1e6:.0f} MHz/T")
print(f"thermal nuclear polarization: {100*m_mean/spin:.3f} percent")
print(f"mean thermal shift: {A*m_mean/micro_eV:.3f} micro-eV")
print(f"mean thermal shift / sigma: {A*m_mean/sigma:.2f}")
print(f"relative variance change, thermal: {variance_change:.1e}")
print(f"nuclear angle during T2* for an electron in a z eigenstate: {knight_angle:.1e} rad")
print(f"nuclear dipolar time (rough): {dipolar_time*1e6:.0f} microseconds")
print(f"T2* / nuclear dipolar time: {T2/dipolar_time:.1e}")
for factor in (0.9, 1.1):
    print(f"T2* for A = {factor*A/micro_eV:.0f} micro-eV: "
          f"{dephasing_time(N, factor*A)*1e9:.2f} ns")
print("OK")
```

Printed output:

```
effective number of nuclei N: 1000000
total hyperfine coupling A: 90.0 micro-eV
coupling per nucleus A/N: 9.00e-05 micro-eV
mean of m^2 for spin 3/2: 1.250
electron |g|: 0.44
fully polarized splitting I*A: 135.0 micro-eV
fully polarized field: 5.30 T
rms random splitting sigma: 0.1006 micro-eV
rms random field per component: 3.95 mT
rms angular frequency sigma/hbar: 1.529e+08 rad/s
time hbar/sigma: 6.54 ns
T2* (1/e time), formula: 9.25 ns = 9.251e-09 s
1/e time from exact product, N=100: 0.0924 ns
1/e time from exact product, N=10000: 0.9251 ns
1/e time from exact product, N=1000000: 9.2509 ns
exact coherence at t = 0.5 T2*: 0.7788
exact coherence at t = 1.0 T2*: 0.3679
exact coherence at t = 2.0 T2*: 0.0183
lattice constant: 0.565 nm
volume per nucleus: 0.02255 nm^3
well width w: 10.0 nm
lateral density radius L: 23.2 nm
lattice sum of v*density: 1.00000
effective N from lattice sum: 1.0000e+06
lattice ln W at T2*: -1.0000
relative species spread (rough): 0.10
lattice ln W at T2* with spread: -1.0100
3-nucleus model, max sampled error at E0=20 sigma: 4.01e-03
3-nucleus model, max sampled error at E0=80 sigma: 3.00e-04
3-nucleus free coherence at sqrt(2) hbar/sigma: 0.3330
3-nucleus echo at 2 sqrt(2) hbar/sigma: 0.99979
applied field: 0.50 T
electron Zeeman splitting E0: 12.73 micro-eV
ratio E0/sigma: 127
relative coherence change, transverse: -1.7e-04
temperature: 0.10 K
nuclear frequency per field (rough): 10 MHz/T
thermal nuclear polarization: 0.200 percent
mean thermal shift: 0.270 micro-eV
mean thermal shift / sigma: 2.68
relative variance change, thermal: -4.9e-06
nuclear angle during T2* for an electron in a z eigenstate: 6.3e-04 rad
nuclear dipolar time (rough): 100 microseconds
T2* / nuclear dipolar time: 9.3e-05
T2* for A = 81 micro-eV: 10.28 ns
T2* for A = 99 micro-eV: 8.41 ns
OK
```
